# Photon momentum sharing between electron and ion in hydrogenic 1s photoionization: test program

```python
"""Mean forward photoelectron momentum in 1s photoionization (Hartree units).
Tests: (1) symbolic identities; (2) closed-form retarded amplitude against 2D
quadrature in parabolic coordinates; (3) <p_z> from the numerical amplitude
against 8E/(5c); (4) E1-E2 partial waves from the radial ODE, Coulomb and
screened potentials, length against velocity form; (5) sign of ion recoil."""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from scipy.special import j0, j1, loggamma
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

mp.mp.dps = 20
c = 1.0 / sc.fine_structure
EV = sc.physical_constants["Hartree energy in eV"][0]
V_AU = sc.physical_constants["atomic unit of velocity"][0]
U_ME = sc.atomic_mass / sc.m_e

# ---- (1) symbolic steps
t, lam, ps, q1, q3, bs, x = sp.symbols("t lam p q1 q3 b x", real=True)
den = (lam - sp.I*t*ps)**2 + q1**2 + (q3 + t*ps)**2
assert sp.expand(den - (lam**2 + q1**2 + q3**2 - 2*t*(sp.I*lam*ps - q3*ps))) == 0
assert sp.integrate(x**2*(1-x**2), (x, -1, 1)) / sp.integrate(1-x**2, (x, -1, 1)) == sp.Rational(1, 5)
wgt = sp.expand((1-x**2) * sp.series((1-bs*x)**-4, bs, 0, 5).removeO())
mean_cos = sp.integrate(x*wgt, (x, -1, 1)) / sp.integrate(wgt, (x, -1, 1))
assert sp.expand(sp.series(mean_cos, bs, 0, 5).removeO() - (4*bs/5 + 4*bs**3/35)) == 0

# ---- (2) amplitude T = int exp(i(k-p).r) 1F1 (eps.r/r) exp(-Zr) d3r
def amplitude_factory(Z, p, n=220):
    g, w = np.polynomial.legendre.leggauss(n)
    L = 80.0 / Z
    s, w = 0.5*L*(g + 1), 0.5*L*w
    F = np.array([complex(mp.hyp1f1(1j*Z/p, 1, 1j*p*v)) for v in s])
    xi, eta = s[:, None], s[None, :]          # xi = r+z, eta = r-z, z along p
    r, z, rho = (xi + eta)/2, (xi - eta)/2, np.sqrt(xi*eta)
    base = math.pi * np.outer(w*F, w) * np.exp(-Z*r - 1j*p*z)
    def T(k, ct, phi=0.0):
        st = math.sqrt(1 - ct*ct)
        e_par, e_perp = st*math.cos(phi), -ct*math.cos(phi)
        arg = k*st*rho                         # azimuth done by Bessel functions
        return np.sum(base*np.exp(1j*k*ct*z)*(e_par*z*j0(arg) + 1j*e_perp*rho*j1(arg)))
    return T

def T_closed(Z, p, k, ct, phi=0.0):
    nu = Z/p
    A = Z*Z + p*p + k*k - 2*p*k*ct
    B = (Z - 1j*p)**2 + k*k
    ep = p*math.sqrt(1 - ct*ct)*math.cos(phi)
    return 8j*math.pi*(1j*nu - 1)*ep*A**(1j*nu - 2)*np.exp(-1j*nu*np.log(B))

Z, omega = 3.0, 18.0
Ip = Z*Z/2
E = omega - Ip
p, k = math.sqrt(2*E), omega/c
worst = 0.0
for pp in (1.0, p):
    Tnum = amplitude_factory(Z, pp)
    for kk, ct, ph in ((0.0, 0.3, 0.0), (k, -0.7, 0.4), (1.3, 0.6, 1.0), (1.3, -0.2, 2.5)):
        worst = max(worst, abs(Tnum(kk, ct, ph)/T_closed(Z, pp, kk, ct, ph) - 1))
assert worst < 1e-8

# ---- (3) mean momentum from the numerical amplitude (Tnum now belongs to p)
gx, gw = np.polynomial.legendre.leggauss(16)
dist = np.array([abs(Tnum(k, v))**2 for v in gx])
pz_quad = p*np.sum(gw*gx*dist)/np.sum(gw*dist)
b = 2*p*k/(p*p + Z*Z + k*k)
pz_series = p*0.8*b*(1 + b*b/7)
pz = 1.6*E/c
assert abs(pz_quad/pz_series - 1) < 5*b**4      # next term of the series
assert abs(pz_quad/pz - 1) < omega/c**2          # size of the 1/c^2 terms

# ---- (4) partial waves in V = -(zinf + (Z-zinf) exp(-a r))/r
R0, RC, RB, RM = 1e-5, 1.0, 16.0, 20.0
g10, w10 = np.polynomial.legendre.leggauss(10)
rq = (np.arange(80)[:, None]*0.2 + 0.1*(g10 + 1)[None, :]).ravel()
wq = np.tile(0.1*w10, 80)

def integrate(en, l, zinf, a, r1, r2, y0, dense):
    def rhs(r, y):
        v = -(zinf + (Z - zinf)*math.exp(-a*r))/r
        return (y[1], (l*(l + 1)/(r*r) + 2*(v - en))*y[0])
    return solve_ivp(rhs, (r1, r2), y0, method="DOP853", rtol=1e-11,
                     atol=1e-30, dense_output=dense)

def start(l):
    return (R0**(l+1)*(1 - Z*R0/(l+1)), R0**l*(l + 1 - Z*R0*(l+2)/(l+1)))

def bound_state(zinf, a):
    def pair(en, dense):
        return (integrate(en, 0, zinf, a, R0, RC, start(0), dense),
                integrate(en, 0, zinf, a, RB, RC, (1e-12, -1e-12*math.sqrt(-2*en)), dense))
    def wronskian(en):
        o, i = pair(en, False)
        yo, yi = o.y[:, -1], i.y[:, -1]
        return (yo[0]*yi[1] - yo[1]*yi[0])/math.hypot(*yi)
    e0 = brentq(wronskian, -5.0, -1.5, xtol=1e-13)
    o, i = pair(e0, True)
    y = np.hstack([o.sol(rq[rq < RC]), i.sol(rq[rq >= RC])*o.y[0, -1]/i.y[0, -1]])
    return e0, y/math.sqrt(np.sum(wq*y[0]**2))

def continuum(en, l, zinf, a):
    pp = math.sqrt(2*en)
    s = integrate(en, l, zinf, a, R0, RM, start(l), True)
    pts = (RM - math.pi/(2*pp), RM)
    eta = -zinf/pp
    mat = [[float(mp.re(mp.coulombf(l, eta, pp*r))),
            float(mp.re(mp.coulombg(l, eta, pp*r)))] for r in pts]
    cf, cg = np.linalg.solve(mat, [s.sol(r)[0] for r in pts])
    phase = loggamma(l + 1 + 1j*eta).imag + math.atan2(cg, cf)
    return s.sol(rq)[0]/math.hypot(cf, cg), phase

def e1e2(en, e0, y0, zinf, a):
    """Return R1, R2, phase difference, <p_z> c; check length = velocity."""
    om = en - e0
    u1, d1 = continuum(en, 1, zinf, a)
    u2, d2 = continuum(en, 2, zinf, a)
    R1, R2 = np.sum(wq*u1*rq*y0[0]), np.sum(wq*u2*rq**2*y0[0])
    grad = y0[1] - y0[0]/rq
    assert abs(np.sum(wq*u1*grad)/(-om*R1) - 1) < 1e-6
    assert abs(np.sum(wq*u2*rq*grad)/(-0.5*om*R2) - 1) < 1e-6
    return R1, R2, d2 - d1, math.sqrt(2*en)*om/5*(R2/R1)*math.cos(d2 - d1)

print(f"c = {c:.6f} a.u.; Hartree = {EV:.4f} eV")
print(f"max rel. error, closed amplitude vs quadrature = {worst:.1e}")
print(f"INPUT Z = {Z:.0f}, omega = {omega:.1f} Eh = {omega*EV:.1f} eV, M = 7 u = {7*U_ME:.1f} m_e")
print(f"I = {Ip:.2f} Eh = {Ip*EV:.2f} eV; E = {E:.2f} Eh = {E*EV:.1f} eV")
print(f"p = {p:.5f} a.u.; nu = Z/p = {Z/p:.5f}; p/c = {p/c:.6f}")
print(f"k = omega/c = {k:.6f} a.u.; b = {b:.6f}; 4p/c = {4*p/c:.5f}; gamma = 12p/c = {12*p/c:.5f}")
print(f"<cos theta> = 4p/(5c) = {0.8*p/c:.6f}")
print(f"<p_z> = 8E/(5c) = {pz:.6f} a.u.; <p_z>/k = {pz/k:.4f}")
print(f"<p_z> quadrature, all orders in k = {pz_quad:.6f} a.u.; series = {pz_series:.6f} a.u.")
print(f"relative difference quadrature vs 8E/(5c) = {pz_quad/pz - 1:.2e}")
print(f"<P_ion> = {k - pz:.6f} a.u.; /k = {(k - pz)/k:.4f}; velocity = {(k - pz)/(7*U_ME)*V_AU:.2f} m/s")
print(f"crossover omega* = {8*Ip/3:.2f} Eh = {8*Ip/3*EV:.1f} eV; E* = {5*Ip/3:.2f} Eh")
print(f"neglected: p^2/c^2 = {(p/c)**2:.2e}, omega/c^2 = {omega/c**2:.2e}, "
      f"(Z/c)^2 = {(Z/c)**2:.2e}, Z/M = {Z/(7*U_ME):.2e}")

e0, y0 = bound_state(Z, 1.0)
assert abs(e0 + Ip) < 1e-8
print(f"Coulomb partial waves: numerical 1s energy = {e0:.8f} Eh")
ion = {}
for en in (0.5, 4.5, 7.5, 13.5, 100.0):
    R1, R2, dd, pzc = e1e2(en, e0, y0, Z, 1.0)
    pp, om = math.sqrt(2*en), en + Ip
    assert abs((R2/R1)*np.exp(1j*dd)/(2*pp*(2 - 1j*Z/pp)/om) - 1) < 1e-6
    assert abs(pzc/en - 1.6) < 1e-5
    ion[en] = (om - pzc)/c
    print(f" E = {en:6.1f} Eh, omega = {om:6.1f} Eh: R2/R1 = {R2/R1:.6f} bohr, cos(d2-d1) = {math.cos(dd):.6f}, "
          f"<p_z>c/E = {pzc/en:.6f}, <p_z> = {pzc/c:.6f}, k = {om/c:.6f}, <P_ion> = {ion[en]:+.6f} a.u.")
# ---- (5) forward, zero and backward recoil
assert ion[4.5] > 0 and abs(ion[7.5]) < 1e-6 and ion[13.5] < 0

a_scr, zinf = 1.5, 1.0
V0 = (Z - zinf)*a_scr
e0, y0 = bound_state(zinf, a_scr)
print(f"INPUT screened model: Z = 3, z_inf = {zinf:.0f}, a = {a_scr} 1/bohr, V0 = {V0:.1f} Eh")
print(f"screened I = {-e0:.5f} Eh = {-e0*EV:.2f} eV; 8I/3 = {-8*e0/3:.4f} Eh")
dev = {}
for en in (0.5, 2.0, 5.0, 13.5, 50.0, 200.0):
    R1, R2, dd, pzc = e1e2(en, e0, y0, zinf, a_scr)
    dev[en] = pzc/en/1.6 - 1
    print(f" E = {en:6.1f} Eh: <p_z>c/E = {pzc/en:.4f}, rel. dev. from 8/5 = {dev[en]:+.4f}, "
          f"-V0/(2E) = {-V0/(2*en):+.4f}, <p_z>/k = {pzc/(en - e0):.4f}")
assert abs(dev[200.0]) < 0.03 and abs(dev[200.0]) < abs(dev[50.0])
print("ALL CHECKS PASSED")
```

Printed output:

```
c = 137.035999 a.u.; Hartree = 27.2114 eV
max rel. error, closed amplitude vs quadrature = 1.5e-12
INPUT Z = 3, omega = 18.0 Eh = 489.8 eV, M = 7 u = 12760.2 m_e
I = 4.50 Eh = 122.45 eV; E = 13.50 Eh = 367.4 eV
p = 5.19615 a.u.; nu = Z/p = 0.57735; p/c = 0.037918
k = omega/c = 0.131352 a.u.; b = 0.037900; 4p/c = 0.15167; gamma = 12p/c = 0.45502
<cos theta> = 4p/(5c) = 0.030335
<p_z> = 8E/(5c) = 0.157623 a.u.; <p_z>/k = 1.2000
<p_z> quadrature, all orders in k = 0.157580 a.u.; series = 0.157580 a.u.
relative difference quadrature vs 8E/(5c) = -2.74e-04
<P_ion> = -0.026270 a.u.; /k = -0.2000; velocity = -4.50 m/s
crossover omega* = 12.00 Eh = 326.5 eV; E* = 7.50 Eh
neglected: p^2/c^2 = 1.44e-03, omega/c^2 = 9.59e-04, (Z/c)^2 = 4.79e-04, Z/M = 2.35e-04
Coulomb partial waves: numerical 1s energy = -4.50000000 Eh
 E =    0.5 Eh, omega =    5.0 Eh: R2/R1 = 1.442221 bohr, cos(d2-d1) = 0.554700, <p_z>c/E = 1.600000, <p_z> = 0.005838, k = 0.036487, <P_ion> = +0.030649 a.u.
 E =    4.5 Eh, omega =    9.0 Eh: R2/R1 = 1.490712 bohr, cos(d2-d1) = 0.894427, <p_z>c/E = 1.600000, <p_z> = 0.052541, k = 0.065676, <P_ion> = +0.013135 a.u.
 E =    7.5 Eh, omega =   12.0 Eh: R2/R1 = 1.384437 bohr, cos(d2-d1) = 0.932505, <p_z>c/E = 1.600000, <p_z> = 0.087568, k = 0.087568, <P_ion> = +0.000000 a.u.
 E =   13.5 Eh, omega =   18.0 Eh: R2/R1 = 1.201850 bohr, cos(d2-d1) = 0.960769, <p_z>c/E = 1.600000, <p_z> = 0.157623, k = 0.131352, <P_ion> = -0.026270 a.u.
 E =  100.0 Eh, omega =  104.5 Eh: R2/R1 = 0.544362 bohr, cos(d2-d1) = 0.994422, <p_z>c/E = 1.600000, <p_z> = 1.167576, k = 0.762573, <P_ion> = -0.405003 a.u.
INPUT screened model: Z = 3, z_inf = 1, a = 1.5 1/bohr, V0 = 3.0 Eh
screened I = 2.36961 Eh = 64.48 eV; 8I/3 = 6.3190 Eh
 E =    0.5 Eh: <p_z>c/E = 0.7514, rel. dev. from 8/5 = -0.5304, -V0/(2E) = -3.0000, <p_z>/k = 0.1309
 E =    2.0 Eh: <p_z>c/E = 1.0943, rel. dev. from 8/5 = -0.3161, -V0/(2E) = -0.7500, <p_z>/k = 0.5008
 E =    5.0 Eh: <p_z>c/E = 1.2912, rel. dev. from 8/5 = -0.1930, -V0/(2E) = -0.3000, <p_z>/k = 0.8760
 E =   13.5 Eh: <p_z>c/E = 1.4441, rel. dev. from 8/5 = -0.0975, -V0/(2E) = -0.1111, <p_z>/k = 1.2284
 E =   50.0 Eh: <p_z>c/E = 1.5491, rel. dev. from 8/5 = -0.0318, -V0/(2E) = -0.0300, <p_z>/k = 1.4790
 E =  200.0 Eh: <p_z>c/E = 1.5867, rel. dev. from 8/5 = -0.0083, -V0/(2E) = -0.0075, <p_z>/k = 1.5681
ALL CHECKS PASSED
```
